# Extended and Collapsed Polarons Separated by a Barrier in Three Dimensions

A carrier in a three-dimensional solid that couples to the lattice only at short range has two possible fates when the lattice is allowed to relax. It stays extended, or it collapses until the atomic spacing stops it. In the adiabatic continuum model the energy of a state of size $L$ is

$$E(L)=\frac{T}{L^2}-\frac{V_S}{2L^3},\qquad L^*=\frac{3V_S}{4T},\qquad E(L^*)=\frac{16\,T^3}{27\,V_S^2}, \tag{1}$$

where $T>0$ measures the kinetic energy and $V_S>0$ the coupling. The single stationary point is a maximum, and it is the localization barrier. Two conditions belong to this statement. The collapsed state needs a shortest length, which the continuum lacks and a lattice supplies. Long-range polar coupling, present in every ionic oxide, must be weak enough, or the barrier disappears.

Take one carrier of band mass $m$, in atomic units, and set $\tau=1/(2m)$. The lattice is a classical field $x(\mathbf r)$ at zero temperature, with a local restoring force and no dispersion, and it feels the carrier density at the same point. Measured from the band bottom of the undistorted solid, the energy is

$$E[\psi,x]=\tau\!\int|\nabla\psi|^2+\int\Big(\tfrac12Kx^2-Ax|\psi|^2\Big),\qquad \int|\psi|^2=1. \tag{2}$$

Completing the square gives $\tfrac12K(x-A|\psi|^2/K)^2-A^2|\psi|^4/(2K)$ for the second integrand. The lattice therefore relaxes to $x=A|\psi|^2/K$, and with $V=A^2/K$,

$$E[\psi]=\tau G-\tfrac12VF,\qquad G=\int|\nabla\psi|^2,\quad F=\int|\psi|^4. \tag{3}$$

The relaxed energy is a lower bound on (2) for any lattice configuration, a fact used below.

The Emin–Holstein argument stretches a fixed shape: $\psi_L(\mathbf r)=L^{-3/2}\psi(\mathbf r/L)$. The prefactor keeps the norm at one. Two gradients bring $L^{-2}$, so $G\to G/L^2$. The fourth power brings $L^{-6}$ and the volume element $L^3$, so $F\to F/L^3$. This is (1) with $T=\tau G$ and $V_S=VF$. Its derivative,

$$\frac{dE}{dL}=\frac{1}{L^4}\Big(\tfrac32V_S-2TL\Big),$$

is positive below $L^*$ and negative above it, so $L^*$ is a maximum. There $V_S/(2TL^*)=2/3$, hence $E(L^*)=(T/L^{*2})(1-\tfrac23)=T/(3L^{*2})$, which is the height in (1). For $L\to\infty$ the energy falls to zero from above: the extended state. For $L\to0$ the attraction wins and the energy has no lower limit.

The dimension matters. In $d$ dimensions the attraction scales as $L^{-d}$ while the kinetic term keeps $L^{-2}$. For $d=1$ the attraction dominates at large size and there is one minimum at finite $L$, with no barrier. For $d=2$ both terms scale alike and only the sign of their sum matters. In three dimensions the attraction has the shorter reach in $L$, and a spreading carrier loses it first.

Stretching one shape explores one path. A lower path might avoid the barrier by changing shape, so a bound for all paths is needed. Replacing $\psi$ by $|\psi|$ does not raise $G$, so let $\psi\ge0$, and put $f=\psi^4$, which vanishes at infinity. Integrating the slope of $f$ from both ends of a line along $x$ gives

$$f(x,y,z)\le a_1(y,z)=\tfrac12\int|\partial_xf|\,dx,$$

and likewise $f\le a_2(x,z)$ and $f\le a_3(x,y)$. Hence $f^{3/2}\le\sqrt{a_1a_2a_3}$. Integrate over $x$, then $y$, then $z$. Each time one factor is constant and the Cauchy–Schwarz inequality applies to the other two, with the result

$$\int\psi^6\le\Big(\int\! a_1\int\! a_2\int\! a_3\Big)^{1/2}. \tag{4}$$

Write $S=\int\psi^6$ and $G_i=\int(\partial_i\psi)^2$. Since $\partial_if=4\psi^3\partial_i\psi$, each factor obeys $\int a_i=2\int\psi^3|\partial_i\psi|\le2\sqrt{SG_i}$. Then (4) reads $S\le2^{3/2}S^{3/4}(G_1G_2G_3)^{1/4}$, so $S\le64\,G_1G_2G_3\le64(G/3)^3$, the last step because a geometric mean does not exceed the arithmetic mean. One more use of Cauchy–Schwarz, with unit norm, gives

$$F=\int\psi\,\psi^3\le\sqrt S\le\Big(\frac{4G}{3}\Big)^{3/2}. \tag{5}$$

Every state therefore satisfies

$$E\ge e(G)=\tau G-bG^{3/2},\qquad b=\frac V2\Big(\frac43\Big)^{3/2}. \tag{6}$$

The function $e(G)$ rises from zero to a maximum at $\sqrt G=2\tau/(3b)$, of height $\tau G/3=4\tau^3/(27b^2)$. With $b^2=16V^2/27$ this is $\tau^3/(4V^2)$. Extended states start at small $G$. A state with $E<0$ needs $e(G)<0$ and so lies beyond the maximum. Since $G$ changes continuously along a path, every path from one to the other must rise to at least $\tau^3/(4V^2)$. Paths on which the lattice is not relaxed lie higher still. The barrier is thus a property of the model and not of the chosen shape, although this bound is far below its actual height.

For an estimate of the height take $\psi=e^{-r}/\sqrt\pi$. Then $G=1$ and $F=(4\pi/\pi^2)\int_0^\infty r^2e^{-4r}dr=1/(8\pi)$, and (1) gives $(1024\pi^2/27)\,\tau^3/V^2=374\,\tau^3/V^2$. The best shape makes $G^3/F^2$ smallest. Taken at its own size $L^*$, where neither stretching nor a small change of shape alters the energy to first order, it is a stationary point of (3) at fixed norm,

$$-\tau\nabla^2\psi-V\psi^3=-\mu\psi, \tag{7}$$

where $\mu$ is the depth of the carrier's level below the band. Put $\psi=\sqrt{\mu/V}\,Q(\kappa r)$ with $\mu=\tau\kappa^2$; then $-\nabla^2Q+Q=Q^3$. Let $N$, $G_Q$ and $F_Q$ be the integrals of $Q^2$, $|\nabla Q|^2$ and $Q^4$. Multiplying the equation by $Q$ and integrating gives $G_Q+N=F_Q$. The equation also makes $\tfrac12G_Q+\tfrac12N-\tfrac14F_Q$ stationary. Stretching $Q$ by $\lambda$ multiplies the three terms by $\lambda$, $\lambda^3$ and $\lambda^3$, so the derivative at $\lambda=1$ gives $\tfrac12G_Q+\tfrac32N-\tfrac34F_Q=0$. Together, $G_Q=3N$ and $F_Q=4N$.

Unit norm requires $(\mu/V)N/\kappa^3=1$, that is $\kappa=\tau N/V$. The kinetic energy is then $3\mu$ and $VF=4\mu$, so

$$E=3\mu-2\mu=\mu=\frac{N^2\tau^3}{V^2}. \tag{8}$$

Numerical integration outward from the origin, with $Q(0)$ adjusted until the solution decays without a node, gives $Q(0)=4.337$ and $N=18.90$. The coefficient is $N^2=357$, and the exponential shape was 5% above it. That $Q$ is the best shape is supported numerically rather than proved here: minimizing $G^3/F^2$ over sums of six Gaussians ends 0.01% above the value for $Q$.

On a simple cubic lattice of spacing $a$, set $\psi=c_n/a^{3/2}$ at site $n$. Differences replace gradients, and (3) becomes

$$E=t\sum_{\langle nm\rangle}|c_n-c_m|^2-E_b\sum_n|c_n|^4,\qquad t=\frac{\tau}{a^2},\quad E_b=\frac{V}{2a^3}, \tag{9}$$

where the first sum runs over neighbouring pairs. $E_b$ is the energy gained by relaxing the lattice around a carrier on one site. The proof of (5) carries over with $G$ replaced by $\mathcal K=\sum_{\langle nm\rangle}|c_n-c_m|^2$. For $p,q\ge0$ one has $|p^4-q^4|=|p-q|(p+q)(p^2+q^2)\le2|p-q|(p^3+q^3)$, because $p^3+q^3-p^2q-pq^2=(p-q)^2(p+q)\ge0$. With $(p^3+q^3)^2\le2(p^6+q^6)$, half the summed differences along one axis is again at most $2\sqrt{S\mathcal K_i}$. The bound for all paths to negative energy is then $t^3/(16E_b^2)$.

The lattice also ends the collapse. A carrier on one site has $E=6t-E_b$. Let a small amplitude $\epsilon$ reach each of the six neighbours, with central weight $1-6\epsilon^2$. To second order the energy changes by $-12t\epsilon+12E_b\epsilon^2$, which is lowest at $\epsilon=t/(2E_b)$, so

$$E_{\rm small}\simeq6t-E_b-\frac{3t^2}{E_b}. \tag{10}$$

This falls below the band bottom when $(E_b/t)^2-6E_b/t+3>0$ on the upper branch, that is for $E_b>(3+\sqrt6)\,t=5.45\,t$.

Stationary states of (9) obey, with $\phi=\sqrt{2E_b/t}\;c$ and $\nu=\mu/t$,

$$6\phi_n-\sum_{m}\phi_m+\nu\phi_n=\phi_n^3,\qquad\sum_n\phi_n^2=\frac{2E_b}{t}, \tag{11}$$

where $m$ runs over the neighbours of $n$. I solved this by Newton iteration for states with cubic symmetry about one site, following the solution from $\nu=12$ down to $\nu=0.08$. Along this family the norm has a minimum, which corresponds to $E_b=3.93\,t$. Below it the family offers no bound state. Above it there are two for a given $E_b$: a compact one, the small polaron, and a looser one, the saddle. The compact state reaches the band bottom at $E_b=5.41\,t$, close to the estimate from (10). Between the two values it is metastable; above the second it is lower than the extended state, which remains locally stable because $e(\mathcal K)>0$ at small $\mathcal K$.

For numbers, take rough values in the regime of an electron in rutile TiO$_2$, an oxide used in resistive memory: $m=2$ electron masses, $a=3.2$ Å and $E_b=1.2$ eV. Then $\tau=1.905$ eV Å$^2$, $t=1.905/3.2^2=0.186$ eV and $E_b/t=6.45$, above both thresholds. The mass is an illustrative choice and the result depends on it: at the same $a$ and $E_b$ the small polaron exists only above about 1.2 electron masses and lies below the band bottom only above about 1.7. The coupling is $V=2E_ba^3=78.6$ eV Å$^3$. Equation (8) gives a continuum barrier of $357\times1.905^3/78.6^2=0.40$ eV. Its decay length, however, is $1/\kappa=V/(\tau N)=2.2$ Å, less than one lattice spacing, so the continuum has no right to be trusted here.

The lattice saddle lies at $0.113$ eV, or 28% of the continuum value. The small polaron lies at $-0.174$ eV; equation (10) gives $1.116-1.2-0.087=-0.171$ eV. It keeps 96% of its weight on one site, the saddle only 32%. The second variation of the energy at fixed norm, evaluated in a box of 19 sites on a side without imposing symmetry, has one negative direction at the saddle and none at the small polaron. This is what a pass and a minimum require.

A second calculation fixes the central weight $w$ and minimizes the energy over all other amplitudes of cubic symmetry. As $w$ grows, the energy climbs to $0.113$ eV and then descends to the small polaron, so the saddle does connect the two states. Its height is an upper bound on the lowest pass. The bound for all paths, $3\times10^{-4}$ eV, excludes a path without a barrier but not one somewhat lower than $0.113$ eV.

The saddle's form suggests a simple estimate of the lattice barrier. Let $\hat T$ be the lattice kinetic operator at $t=1$, so that $\mathcal K=\langle c|\hat T|c\rangle$, and let $g=\langle0|\hat T^{-1}|0\rangle$. Writing $c_0=\langle\hat T^{-1/2}0|\hat T^{1/2}c\rangle$ and using Cauchy–Schwarz gives $w=|c_0|^2\le g\mathcal K$. Placing weight $w$ on a site costs at least $tw/g$. If the rest of the carrier is spread so thinly that its self-attraction is negligible,

$$E(w)\simeq\frac{t\,w}{g}-E_bw^2,\qquad w^*=\frac{t}{2gE_b},\qquad E(w^*)=\frac{t^2}{4g^2E_b}. \tag{12}$$

For the cubic lattice $g=0.2527$, which gives $w^*=0.31$ and a barrier of $0.113$ eV. Agreement this close is better than the approximation deserves. It omits the cost of confining the tail to unit norm, which raises the energy, and the attraction among the other sites, which lowers it; at the saddle each amounts to about $0.011$ eV, so here the two nearly cancel. The picture is nevertheless clear. The carrier need not shrink as a whole. It builds a deep distortion on one site while 68% of its weight lies on other sites, 47% beyond the nearest neighbours; the root-mean-square radius of the whole state is 6.7 Å. The continuum shape should become adequate when $1/\kappa\gg a$, that is for $E_b\gg Nt/2\approx9t$. The approach is slow. At $E_b=8.4\,t$ the ratio of lattice to continuum barrier is still only 0.35; broad stationary states of (9) reach 0.94 of the continuum value at $E_b=43\,t$ and 0.99 at $92\,t$.

Polar coupling changes the balance. A charge density $\rho=|\psi|^2$ in a medium of dielectric constant $\varepsilon$ has self-energy $\frac{1}{2\varepsilon}\iint\rho\rho'/|\mathbf r-\mathbf r'|$. The electrons of the solid respond at once and are already part of the band, with $\varepsilon_\infty$. The ions respond slowly and bring the constant to $\varepsilon_0$. Their contribution is the difference, an attraction of strength $1/\varepsilon_\infty-1/\varepsilon_0$ that scales as $1/L$:

$$E(L)=\frac{T}{L^2}-\frac{V_S}{2L^3}-\frac{V_L}{2L}. \tag{13}$$

Setting the derivative to zero and multiplying by $2L^4$ gives $V_LL^2-4TL+3V_S=0$, with roots

$$L_\pm=\frac{2T\pm\sqrt{4T^2-3V_SV_L}}{V_L}. \tag{14}$$

The smaller root is the barrier and the larger a minimum, the large polaron, which has replaced the freely extended state. As $V_L\to0$ they tend to $3V_S/(4T)$ and to infinity, as in (1). For a given shape the barrier exists only if $4T^2>3V_SV_L$; otherwise the energy along that path falls all the way to the atomic scale. The threshold depends on the shape. With $\tau$ and $V$ as above and the dielectric constants given next, $3V_SV_L/4T^2$ is 0.76 for a Gaussian and 0.84 for the exponential.

For an oxide like rutile this correction is large. With rough constants $\varepsilon_\infty=6.5$ and $\varepsilon_0=100$, the attraction between unit charges one spacing apart is $0.65$ eV, more than three times $t$. I added it between different sites in the fixed-weight calculation, holding the total one-site energy $E_b$ at 1.2 eV. At one quarter of its full strength the barrier drops from $0.113$ eV to between $0.07$ and $0.08$ eV, at one half to between $0.04$ and $0.05$ eV, and at full strength to about $0.01$ eV or less. The coarse scan of $w$ and the finite box do not locate the large-polaron minimum exactly, which limits the accuracy to a few meV. A remnant of that size is below $k_BT=0.026$ eV at 300 K, and the collapsed state lies at $-0.21$ eV.

These numbers describe a static lattice, which misses the phonons that follow a moving carrier. For phonons of energy $\hbar\omega=0.1$ eV, second-order perturbation theory lowers the band bottom by the Brillouin-zone average of $\tfrac12\hbar\omega W_q/(\hbar\omega+\varepsilon_q)$. Here $\varepsilon_q$ is the band energy and $W_q$ the Fourier transform of the lattice-mediated attraction between sites, which is $2E_b$ on the same site. The lowering is about $0.12$ eV for the short-range coupling alone and $0.26$ eV with full polar coupling. In the second case the extended state falls below the collapsed one. The static calculation thus shows that polar coupling flattens the adiabatic barrier, but it settles neither the practical barrier nor the order of the two states in such an oxide.

The adiabatic assumption also fails where it matters most. At the saddle the carrier is bound by only $0.024$ eV, against a phonon energy of roughly $0.1$ eV, so the lattice is not slow compared with the carrier there. In the small polaron the binding is $1.27$ eV and the assumption is sound. Lattice tunnelling adds to the doubt. Through a parabolic barrier of frequency $\omega$ the penetration factor $e^{-2\pi B/\hbar\omega}$, with $B$ the barrier height, equals the thermal factor $e^{-B/k_BT}$ at $k_BT=\hbar\omega/2\pi$. The bare phonon frequency would put this at about 185 K, but $\omega$ belongs to the unstable direction at the saddle, where the loosely bound carrier responds strongly to the lattice. If the carrier followed at once, the curvature there would be about $-4.2K$, $\omega$ about twice the phonon frequency and the temperature near 380 K. The carrier is too slow for that. With its delayed linear response included, $\omega$ is about 1.2 times the phonon frequency and the temperature is near 220 K. At room temperature tunnelling then assists the thermal passage rather than replacing it. Unequal masses matter less: with 4, 1.41 and 1.41 electron masses, the same geometric mean and the same $E_b$, estimate (12) rises from $0.113$ to $0.123$ eV. Along the field direction the saddle has a root-mean-square extent of 3.9 Å, over which a field of 1 MV/cm drops $0.04$ eV. This exceeds the $0.024$ eV that binds the carrier there, so capture at such a field is not described by the field-free number.

Real rutile is moreover not a simple cubic lattice with one orbital per site, and a switching oxide contains charged defects that bind carriers on their own account. Within the short-range model, escape from the small polaron needs $0.113+0.174=0.287$ eV. At 300 K, one attempt per phonon period would give an escape time of about 3 ns. Both numbers are sensitive to the rough inputs: changing $E_b$ by $\pm0.1$ eV moves the escape energy between 0.21 and 0.37 eV and the time between about 0.1 and 70 ns, and changing $m$ by $\pm10\%$ moves the energy between 0.22 and 0.35 eV. The lattice modes are softer at the saddle than in the small polaron, which raises the classical adiabatic rate about sixfold and shortens the time to about 0.4 ns. The modes are not classical at $\hbar\omega\approx4k_BT$, however, and the carrier is slow at the saddle. In a harmonic estimate the delayed response lowers the rate by a factor of about 0.6 and the quantum motion of the modes raises it about tenfold, which brings the time to slightly below 0.1 ns. In the same adiabatic picture polar coupling shortens it further by lowering the pass, and tunnelling opens another way out. With these parameters, then, self-trapping in the perfect crystal would not by itself hold a stored bit; retention would need a deeper trap, such as a defect, or a different mechanism.
